# Why stoichiometric HfO2 cells cannot fix separate Hf and O baselines

**Question**

I am preparing a machine-learned potential for hafnia. Before training, I subtract an atomic baseline from each total energy,

$$B(a,b)=a\,e_{\rm Hf}+b\,e_{\rm O},$$

where $a$ and $b$ are the numbers of Hf and O atoms in the cell. I fit $e_{\rm Hf}$ and $e_{\rm O}$ to these five cells, dividing each energy by its number of atoms:

| Cell | Formula units | Energy (eV) |
|---|---:|---:|
| monoclinic | 4 | −124.00 |
| polar orthorhombic | 4 | −123.68 |
| tetragonal | 2 | −61.68 |
| cubic | 4 | −123.00 |
| monoclinic supercell | 32 | −992.00 |

A least-squares routine returns $(e_{\rm Hf},e_{\rm O})=(-6.18,-12.36)$ eV. Gradient descent, started from my Hf metal and half-O₂ energies of $-10$ and $-5$ eV, converges to $(-12.18,-9.36)$ eV. Both fits leave the same RMS residual, 32 meV/atom, yet they disagree by 3 eV when I remove an oxygen atom.

A colleague says that the fit has a "null direction $(2,-1)$". How do I show this, and is it the only such direction? Would more HfO₂ cells help? Which of my two answers should I use?

**Answer**

Neither pair is a measurement of atomic energies. Your data determine one combination of the two baselines, and the other combination came from the algorithm or its starting point.

**The null direction**

A stoichiometric cell with $n_i$ formula units contains $n_i$ Hf atoms and $2n_i$ O atoms. Its baseline is

$$B_i=n_ie_{\rm Hf}+2n_ie_{\rm O}=n_i s,\qquad s\equiv e_{\rm Hf}+2e_{\rm O}.$$

The two unknowns enter every prediction through $s$. To find all changes $(x,y)$ of $(e_{\rm Hf},e_{\rm O})$ that leave the predictions alone, require

$$n_i x+2n_i y=n_i(x+2y)=0 .$$

Since $n_i>0$, this gives $x=-2y$. Setting $y=-t$ gives

$$(x,y)=t\,(2,-1),$$

with $t$ any real number. There are no other solutions, so the null space has dimension one. Equivalently, every row of the count matrix is a multiple of $(1,2)$, so its rank is 1 although it has two columns.

More HfO₂ cells add more multiples of the same row. Other polymorphs, strained cells and molecular-dynamics snapshots change the energies on the right-hand side, but not the ratio of the columns. Dividing a row by its atom number, or giving it another nonzero weight, does not change that ratio either. Any loss built from the predictions is therefore flat along $(2,-1)$, whether it uses squares or absolute values. Forces and stresses in the loss do not help, because $B$ does not depend on atomic positions or cell shape.

The argument assumes that nothing else constrains the baselines: no penalty, no prior, no fixed reference energy and no off-stoichiometric cell.

**What the data do determine**

For least squares with positive weights $w_i$, the loss is

$$L=\sum_i w_i(n_i s-E_i)^2 .$$

Setting its derivative with respect to $s$ to zero gives

$$2\sum_i w_i n_i(n_i s-E_i)=0
\quad\Rightarrow\quad
s=\frac{\sum_i w_i n_iE_i}{\sum_i w_i n_i^2}.$$

You fitted energies per atom. A cell has $3n_i$ atoms, so $w_i=1/(3n_i)^2$. The numerator becomes $\frac19\sum_i E_i/n_i$ and the denominator $N/9$ for $N$ cells. Hence $s$ is the plain mean of the energies per formula unit. Relative to the monoclinic value of $-31$ eV, your cells lie at 0, 0.08, 0.16, 0.25 and 0 eV, so

$$s=-31+\frac{0+0.08+0.16+0.25+0}{5}=-30.902\ \text{eV}.$$

If total energies are fitted instead, $w_i=1$ and each energy per formula unit is weighted by $n_i^2$. The large monoclinic cell then dominates, and $s=-30.9945$ eV. The weighting changes $s$ slightly, but leaves the null direction in place.

**Where your two answers come from**

Split any pair of baselines into a part along $(1,2)$ and a part along $(2,-1)$. These vectors are orthogonal and each has squared length 5:

$$(e_{\rm Hf},e_{\rm O})=\alpha(1,2)+\beta(2,-1).$$

Taking the scalar product with $(1,2)$ gives $s=5\alpha$, so the data fix $\alpha=s/5$. The scalar product with $(2,-1)$ gives

$$\beta=\frac{2e_{\rm Hf}-e_{\rm O}}{5},$$

about which the data say nothing.

*Minimum norm.* The squared length of the solution is $5\alpha^2+5\beta^2$. A routine that returns the shortest solution sets $\beta=0$:

$$(e_{\rm Hf},e_{\rm O})=\frac{s}{5}(1,2)=(-6.180,-12.361)\ \text{eV}.$$

Oxygen receives twice the energy of hafnium because it appears twice in the formula. No property of either atom enters.

*Gradient descent.* The gradient of $L$ is

$$\nabla L=2\sum_i w_i n_i(n_i s-E_i)\,(1,2).$$

It is parallel to $(1,2)$, so a plain gradient step never changes $\beta$. Your starting point gives

$$\beta=\frac{2(-10)-(-5)}{5}=-3\ \text{eV},$$

and the converged result is

$$(-6.180,-12.361)-3(2,-1)=(-12.180,-9.361)\ \text{eV}.$$

This is your second answer. It remembers the starting point. An optimizer that rescales the two gradient components separately need not conserve $\beta$, and can end elsewhere on the line.

*Ridge penalty.* Suppose you add $\varepsilon(p_{\rm Hf}e_{\rm Hf}^2+p_{\rm O}e_{\rm O}^2)$ to the loss, with positive coefficients. The minimum is now unique. As $\varepsilon\to0$ the data fix $s$, and the penalty is minimized along the line $e_{\rm Hf}+2e_{\rm O}=s$. With a Lagrange multiplier $2\lambda$ for this constraint,

$$2p_{\rm Hf}e_{\rm Hf}=2\lambda,\qquad 2p_{\rm O}e_{\rm O}=4\lambda,$$

so $e_{\rm Hf}=\lambda/p_{\rm Hf}$ and $e_{\rm O}=2\lambda/p_{\rm O}$. Inserting these into the constraint gives

$$\lambda=\frac{s}{1/p_{\rm Hf}+4/p_{\rm O}} .$$

Equal penalties reproduce the minimum-norm result. For $p_{\rm Hf}=1$ and $p_{\rm O}=4$, $\lambda=s/2$ and the split is $(-15.451,-7.725)$ eV. The data are the same; the preference written into the penalty has changed. A unique output is thus no evidence that the data determined it.

**Why removing oxygen exposes the problem**

Under a shift $t(2,-1)$, the baseline of a general cell changes by

$$\Delta B=a(2t)+b(-t)=t(2a-b).$$

This vanishes for $b=2a$. A cell with one oxygen missing has $b=2a-1$, and its energy shifts by $t$.

Define the formation energy of a neutral oxygen vacancy as

$$E_f=E_{\rm vac}+\mu_{\rm O}-E_{\rm bulk},$$

where $\mu_{\rm O}$ is the energy per atom of the oxygen reservoir. If the baseline alone supplies the two cell energies, they differ by $-e_{\rm O}$, and

$$E_f^{\rm baseline}=\mu_{\rm O}-e_{\rm O}.$$

With $\mu_{\rm O}=-5$ eV held fixed, the three splits give:

| Choice | $e_{\rm O}$ (eV) | $E_f^{\rm baseline}$ (eV) |
|---|---:|---:|
| minimum norm | −12.361 | 7.361 |
| gradient descent | −9.361 | 4.361 |
| unequal ridge | −7.725 | 2.725 |

Your two fits differ by $t=-3$ eV, which is the disagreement you saw.

The full potential adds a learned interaction $V$ to the baseline. If $V$ is trained afterwards on the residuals $E_i-n_is$, its targets do not contain $t$. The same deterministic training then gives the same $V$, the same forces and the same stoichiometric energies for either baseline. The vacancy cell still shifts by $t$, since $V$ has no information with which to compensate.

I checked this with a small pair-feature model trained on distorted Hf₄O₈ cells. Exchanging your two baselines changed the Hf₄O₈ energy and a force component by zero to the printed precision, and the Hf₄O₇ energy by $-3.000$ eV.

Fitting baselines and interaction together is no cure. The vector $(2,-1,0,0,\ldots)$, with zeros for the interaction coefficients, is still a null vector. In the same small model, two count columns and three pair features had rank 4 instead of 5. Adding an Hf₄O₇ cell raised the rank to 5. Other feature sets can have further null vectors. A feature that is constant per formula unit in all training cells, such as a count of nearest Hf–O neighbours in fluorite cells, is a third column proportional to the atom counts. One vacancy cell then need not restore full rank, and such a direction need not cancel in a balanced reaction.

The ambiguity cancels in any energy difference between states with the same atoms, such as the barrier for moving a vacancy. It also cancels in a balanced reaction. Take all energies in

$$\mathrm{Hf_4O_8}\rightarrow\mathrm{Hf_4O_7}+\tfrac12\mathrm{O_2}$$

from the same potential. The products shift by $t(8-7)+\frac12t(0-2)=0$, and so does the reactant. Atoms are conserved, so the baseline drops out. This makes the reaction energy independent of $t$, but not accurate: $V$ was trained on neither O₂ nor a vacancy. If $\mu_{\rm O}$ comes from a separate density-functional calculation, the cancellation is lost and the full shift $t$ remains.

**Adding one off-stoichiometric cell**

Let the extra cell have composition $(a,b)$, energy $E$ and $2a-b\ne0$. For any $s$, the free null component can be chosen to make the residual of this cell zero. The other cells therefore still determine $s$, and the new cell is fitted exactly. Substituting $e_{\rm Hf}=s-2e_{\rm O}$ into $ae_{\rm Hf}+be_{\rm O}=E$ gives

$$as-(2a-b)e_{\rm O}=E
\quad\Rightarrow\quad
e_{\rm O}=\frac{as-E}{2a-b}.$$

The solution is now unique, but it depends on which cell you add:

- An O₂ molecule at $-10$ eV gives $e_{\rm O}=-5.000$ and $e_{\rm Hf}=-20.902$ eV.
- Hf metal at $-10$ eV per atom gives $e_{\rm O}=(-30.902+10)/2=-10.451$ and $e_{\rm Hf}=-10.000$ eV.
- For a vacancy cell, take $E_f=6$ eV as a model input. Then $E({\rm Hf_{32}O_{63}})=-992+6+5=-981$ eV, which gives $e_{\rm O}=32(-30.902)+981=-7.864$ and $e_{\rm Hf}=-15.174$ eV.

These disagree because bonding energy is not a sum of fixed contributions per atom. In the first case, hafnium absorbs the whole formation energy of the oxide. Full rank makes the coefficients determined within the additive model; it does not make them energies of atoms.

The vacancy cell has a second weakness. An error $\delta s$ changes $e_{\rm O}$ by

$$\delta e_{\rm O}=\frac{a}{2a-b}\,\delta s,$$

and the factor is 32 for Hf₃₂O₆₃. Averaging over polymorphs moved $s$ by 0.098 eV from the monoclinic value, which moves $e_{\rm O}$ by $32\times0.098=3.14$ eV. With monoclinic cells alone, $e_{\rm O}=-11.000$ eV, which equals $\mu_{\rm O}-E_f=-5-6$. That is the energy change per oxygen atom returned to the vacancy, including its bonds to the crystal. With all five cells and total-energy weights, the result is $-10.824$ eV. If you need a vacancy energy, compare the defective cell with a perfect cell of the same polymorph and size.

**What to do in practice**

Fix both baselines to reference energies computed with the same functional, pseudopotentials and numerical settings as the training data. Isolated atoms in their correct spin states are suitable if the potential should separate into free atoms and $V$ vanishes at large distances. Elemental references are suitable if you want the residual to resemble a formation energy. With your values $(-10,-5)$ eV, monoclinic HfO₂ has the residual

$$-31-(-10)-2(-5)=-11\ \text{eV per formula unit},$$

which $V$ must then learn. These references have $s=-20$ eV, so they do not lie on your line of best fits. They need not: their purpose is to define a zero, not to reproduce the oxide without an interaction.

Fixing the zero does not teach the potential about reduced hafnia. With stoichiometric training cells alone, the choice of reference still enters the vacancy energy: a change of $\beta$ shifts the vacancy cell directly, and a change of $s$ alters what $V$ must learn. If $V$ has its own adjustable constant per element, the direction $(2,-1)$ reappears among those constants. For that, the training set needs vacancy cells and other compositions that you intend to simulate, and some of them should be held back to measure the error.

Before any such fit, compute the rank of the count matrix. Adding an element does not by itself remove the problem. For Hf–Zr dioxide cells with $h$ Hf and $z$ Zr atoms, a null vector $(x,y,u)$ for Hf, Zr and O must satisfy

$$hx+zy+2(h+z)u=h(x+2u)+z(y+2u)=0.$$

If at least two different Hf:Zr ratios are present, both brackets must vanish, and the null direction is $(2,2,-1)$. The difference $e_{\rm Hf}-e_{\rm Zr}$ is then determined, but the oxygen baseline is still free.

**How large is this beside real effects?**

I treat your energies as rough typical values. Their absolute zero depends on the pseudopotentials and has no measured counterpart. The residual of $-11$ eV per formula unit is close to the measured formation enthalpy of hafnia, roughly $-12$ eV. The vacancy energy of 6 eV is a rough value for a neutral vacancy in contact with O₂ at zero temperature.

Processing breaks that last assumption. At 700 K and an O₂ pressure of $10^{-6}$ Torr, a vacuum condition far more reducing than air, the ideal-gas chemical potential is 1.35 eV per atom lower, measured from the vibrational ground state of O₂ (about 1.30 eV from a total energy without zero-point motion). With the other terms fixed, this lowers the vacancy energy from 6 to about 4.7 eV. Vacancies in devices can also be charged. For charge $+2$, the formation energy changes by 2 eV for each 1 eV change in Fermi level. The leading periodic-image energy is about 0.40 eV in a cubic box of side 1.02 nm with relative permittivity 20. At 700 K the classical vibrational energy, $3k_BT$ for each of three atoms, is 0.54 eV per formula unit.

None of these effects changes the atom counts of the five cells in your fit, so none of them removes its null direction. Your 3 eV disagreement is more than twice the chemical-potential shift and far larger than the image energy. For a vacancy of charge $+2$, the Fermi level would have to move by 1.5 eV to change the formation energy as much. In the dilute limit the vacancy concentration is proportional to $\exp(-E_f/k_BT)$, and at 700 K each 1 eV changes it by 7.2 decades. If $\mu_{\rm O}$ is fixed separately, exchanging your two baselines would therefore change the predicted concentration of neutral vacancies, or of charged ones at a fixed Fermi level, by about 22 decades, with no change in the fit to stoichiometric HfO₂. If charged vacancies set the Fermi level themselves, the change is smaller: for $+2$ vacancies compensated by conduction electrons the concentration goes as $\exp(-E/3k_BT)$, with $E$ the energy to form a vacancy and two free electrons, which gives about 7 decades. The numerical output below lists the values used here.

## Computed values

```
INPUTS (rough typical model values)
monoclinic: n = 4, relative = 0.00 eV/f.u., E = -124.00 eV
polar orthorhombic: n = 4, relative = 0.08 eV/f.u., E = -123.68 eV
tetragonal: n = 2, relative = 0.16 eV/f.u., E = -61.68 eV
cubic: n = 4, relative = 0.25 eV/f.u., E = -123.00 eV
monoclinic supercell: n = 32, relative = 0.00 eV/f.u., E = -992.00 eV
Monoclinic energy: -31.00 eV/f.u.
Hf metal reference: -10.00 eV/atom
Half O2 reference: -5.00 eV/atom
Input vacancy formation energy: 6.00 eV
Hf32O63 energy: -981.00 eV
FIT TO STOICHIOMETRIC CELLS
Rank of count matrix: 1
s, per-atom weights: -30.9020 eV/f.u.
s, total-energy weights: -30.9945 eV/f.u.
RMS residual, per-atom fit: 32.14 meV/atom
Splits: e_Hf, e_O, baseline-only vacancy formation energy
Minimum norm: -6.180, -12.361, 7.361 eV
Gradient descent: -12.180, -9.361, 4.361 eV
Ridge, penalties 1 and 4: -15.451, -7.725, 2.725 eV
Null shift t, minimum norm to descent: -3.000 eV
ONE ANCHOR ADDED (per-atom weights): e_Hf, e_O
O2 molecule: -20.902, -5.000 eV
Hf metal: -10.000, -10.451 eV
Hf32O63: -15.174, -7.864 eV
e_O, vacancy anchor, total-energy weights: -10.824 eV
e_O, vacancy anchor, monoclinic only: -11.000 eV
Amplification of error in s: 32.00
PAIR-FEATURE SURROGATE (shift from changing baseline)
Hf4O8 energy shift: 0.000 eV
Hf4O7 energy shift: -3.000 eV
Balanced-reaction shift: 0.000 eV
Force change: 0.000 eV/angstrom
Joint-fit rank, 5 columns: 4
Joint-fit rank with Hf4O7 added: 5
NEGLECTED EFFECTS
Temperature: 700 K; O2: 1e-06 Torr
Oxygen chemical potential shift: -1.346 eV/atom
Classical vibrational energy: 0.543 eV/f.u.
Image energy, charge 2, permittivity 20, box 1.02 nm: 0.401 eV
Boltzmann factor change per 1 eV: 7.20 decades
```
